# Choosing Lanczos steps, broadening and ensemble size for anharmonic phonon spectra: a numerical check

```python
"""Linear response of time-dependent self-consistent harmonic dynamics.

Result under test: small motion of a Gaussian nuclear state obeys x'' = -L x
with L symmetric, and chi(z) = <r|(L - z^2)^-1|r> is a Lanczos continued
fraction in which L acts through ensemble averages of forces only.
Symbols (hbar = k_B = 1, mass-scaled coordinates q, momenta p):
  R, P     centroid and mean momentum
  A, B, G  covariances <dq dq>, <dp dp>, symmetrised <dq dp>
  K        Gaussian average of the second derivatives of V
  om, n    self-consistent mode frequencies and Bose occupations
  D3, D4   averaged third and fourth derivatives (built for checks only)
  x, h     scaled displacement A^-1 u and residual gradient grad V - K u
Model: chain between walls, bond energy d^2/2 + CUB d^3/6 + QUA d^4/24.
Units: mass m, bond constant k, omega0 = sqrt(k/m), energy hbar*omega0.
"""
import itertools
import numpy as np
from scipy.linalg import expm

CUB, QUA, TEMP = -0.6, 0.6, 0.5
masses = np.array([1.0, 2.0, 1.0, 2.0])
N = len(masses)
bonds = np.zeros((N + 1, N))
for j in range(N):
    bonds[j, j] = 1 / np.sqrt(masses[j])
    bonds[j + 1, j] = -1 / np.sqrt(masses[j])


def averages(R, A, b):
    """Gaussian averages of gradient and curvature for bond vectors b."""
    d = b @ R
    v = np.einsum('ja,ab,jb->j', b, A, b)
    slope = d + CUB * (d**2 + v) / 2 + QUA * (d**3 + 3 * d * v) / 6
    curv = 1 + CUB * d + QUA * (d**2 + v) / 2
    return b.T @ slope, (b.T * curv) @ b


def motion(state, b):
    """Right-hand side of the nonlinear Gaussian equations of motion."""
    m = b.shape[1]
    R, P = state[:m], state[m:2 * m]
    A, B, G = state[2 * m:].reshape(3, m, m)
    grad, K = averages(R, A, b)
    return np.concatenate([P, -grad, (G + G.T).ravel(),
                           (-K @ G - G.T @ K).ravel(), (B - A @ K).ravel()])


# --- Equations of motion against commutators in an oscillator basis
size = 80
low = np.diag(np.sqrt(np.arange(1, size)), 1)
q = ((low + low.T) / np.sqrt(2)).astype(complex)
p = 1j * (low.T - low) / np.sqrt(2)
qp = (q @ p + p @ q) / 2
q2 = q @ q
ham = p @ p / 2 + q2 / 2 + CUB * q2 @ q / 6 + QUA * q2 @ q2 / 24
rho = expm(-(0.7 * p @ p + 0.9 * q2 + 0.3 * qp - 0.4 * q + 0.2 * p))
rho /= np.trace(rho)


def mean(op):
    return np.trace(rho @ op).real


def rate(op):
    return np.trace(rho @ (1j * (ham @ op - op @ ham))).real


r1, p1 = mean(q), mean(p)
state1 = np.array([r1, p1, mean(q2) - r1**2, mean(p @ p) - p1**2,
                   mean(qp) - r1 * p1])
commutator_rates = np.array([
    rate(q), rate(p), rate(q2) - 2 * r1 * rate(q),
    rate(p @ p) - 2 * p1 * rate(p),
    rate(qp) - rate(q) * p1 - r1 * rate(p)])
closure_error = np.max(np.abs(
    commutator_rates - motion(state1, np.array([[1.0]]))))
assert closure_error < 1e-8


# --- Self-consistent equilibrium
def bose(w):
    return 1 / np.expm1(w / TEMP)


def covariance(K, occupations=None):
    w2, vec = np.linalg.eigh(K)
    w = np.sqrt(w2)
    occ = bose(w) if occupations is None else occupations
    return (vec * ((2 * occ + 1) / (2 * w))) @ vec.T


R0 = np.zeros(N)
A0 = covariance(bonds.T @ bonds)
for _ in range(500):
    grad, K0 = averages(R0, A0, bonds)
    R0 = R0 - np.linalg.solve(K0, grad)
    A0 = covariance(K0)
grad, K0 = averages(R0, A0, bonds)
assert np.max(np.abs(grad)) < 1e-11
assert np.max(np.abs(A0 - covariance(K0))) < 1e-11
om2, E = np.linalg.eigh(K0)
om = np.sqrt(om2)
n = bose(om)
a0 = (2 * n + 1) / (2 * om)
harmonic = np.sqrt(np.linalg.eigvalsh(bonds.T @ bonds))

# --- Pair frequencies and non-negative pair couplings
wi, wj, ni, nj = om[:, None], om[None, :], n[:, None], n[None, :]
sum2, dif2 = (wi + wj)**2, (wi - wj)**2
g_sum = (wi + wj) * (1 + ni + nj) / (2 * wi * wj)
g_dif = (wi - wj) * (nj - ni) / (2 * wi * wj)
assert g_sum.min() > 0 and g_dif.min() >= 0


# --- Force ensembles and the tensor-free action of L
def ensemble(u, weights):
    """Mode displacements u -> scaled displacements, residual gradients."""
    d = (R0 + u @ E.T) @ bonds.T
    gradient = (d + CUB * d**2 / 2 + QUA * d**3 / 6) @ bonds
    return u / a0, gradient @ E - u * om2, weights


def make_action(ens):
    x, h, w = ens

    def action(vec):
        r = vec[:N]
        xs, xd = vec[N:].reshape(2, N, N)
        S = np.sqrt(g_sum) * xs + np.sqrt(g_dif) * xd
        xS = x @ S
        xSx = np.sum(xS * x, axis=1)
        xSh = np.sum(xS * h, axis=1)
        d3S = ((w * xSx) @ h + 2 * (w * xSh) @ x) / 3
        alpha = w * ((h @ r) / 3 + xSh / (2 * np.sqrt(2)))
        beta = w * ((x @ r) / 3 + xSx / (4 * np.sqrt(2)))
        mixed = (x * beta[:, None]).T @ h
        dK = (x * alpha[:, None]).T @ x + mixed + mixed.T
        return np.concatenate([
            om2 * r + d3S / np.sqrt(2),
            (sum2 * xs + np.sqrt(g_sum / 2) * dK).ravel(),
            (dif2 * xd + np.sqrt(g_dif / 2) * dK).ravel()])
    return action


def lanczos(action, start, steps):
    basis, a, b = [start / np.linalg.norm(start)], [], []
    for _ in range(steps):
        v = action(basis[-1])
        a.append(basis[-1] @ v)
        Q = np.array(basis)
        for _ in range(2):
            v = v - Q.T @ (Q @ v)
        norm = np.linalg.norm(v)
        if norm < 1e-8 or len(a) == steps:
            break
        b.append(norm)
        basis.append(v / norm)
    return np.array(a), np.array(b)


def fraction(a, b, z):
    """Continued fraction evaluated from its last level upwards."""
    z2 = np.asarray(z, dtype=complex)**2
    value = 1 / (a[-1] - z2)
    for k in range(len(a) - 2, -1, -1):
        value = 1 / (a[k] - z2 - b[k]**2 * value)
    return value


def ritz(a, b):
    val, vec = np.linalg.eigh(np.diag(a) + np.diag(b, 1) + np.diag(b, -1))
    return val, vec[0]**2


nodes, wts = np.polynomial.hermite_e.hermegauss(4)
wts = wts / wts.sum()
xi = np.array(list(itertools.product(nodes, repeat=N)))
wq = np.prod(np.array(list(itertools.product(wts, repeat=N))), axis=1)
quad = ensemble(xi * np.sqrt(a0), wq)
assert np.max(np.abs(quad[2] @ quad[1])) < 1e-10
assert np.max(np.abs((quad[0] * wq[:, None]).T @ quad[1])) < 1e-10
act = make_action(quad)
target = 1
start = np.zeros(N + 2 * N * N)
start[target] = 1
ca, cb = lanczos(act, start, N + N * N)
lines2, weights = ritz(ca, cb)
assert lines2.min() > 0
lines = np.sqrt(lines2)

# --- Dense operator from explicit tensors
bm = bonds @ E
third = CUB + QUA * (bonds @ R0)
D3 = np.einsum('j,ja,jb,jc->abc', third, bm, bm, bm).reshape(N, N * N)
D4 = QUA * np.einsum('ja,jb,jc,jd->abcd', bm, bm, bm, bm)
D4 = D4.reshape(N * N, N * N)


def dense(fourth):
    s = np.sqrt(np.concatenate([g_sum.ravel(), g_dif.ravel()]))
    L = np.diag(np.concatenate([om2, sum2.ravel(), dif2.ravel()]))
    L[:N, N:] = np.hstack([D3, D3]) * s / np.sqrt(2)
    L[N:, :N] = L[:N, N:].T
    L[N:, N:] += 0.5 * s[:, None] * np.tile(fourth, (2, 2)) * s
    return L


L_full = dense(D4)
rng = np.random.default_rng(7)


def random_vector():
    m = rng.normal(size=(2, N, N))
    return np.concatenate([rng.normal(size=N),
                           (m + m.transpose(0, 2, 1)).ravel()])


trial = random_vector()
action_error = np.max(np.abs(act(trial) - L_full @ trial))
assert action_error < 1e-9

# --- Response from a numerical Jacobian of the nonlinear equations
B0 = (E * (om2 * a0)) @ E.T
equilibrium = np.concatenate([R0, np.zeros(N), A0.ravel(), B0.ravel(),
                              np.zeros(N * N)])
assert np.max(np.abs(motion(equilibrium, bonds))) < 1e-10
dim, step = len(equilibrium), 1e-4
J = np.array([(motion(equilibrium + step * e, bonds)
               - motion(equilibrium - step * e, bonds)) / (2 * step)
              for e in np.eye(dim)]).T
kick, probe = np.zeros(dim), np.zeros(dim)
kick[N:2 * N] = E[:, target]
probe[:N] = E[:, target]


def eliminated(z, extra=0.0):
    """Effective curvature after the covariance has been eliminated."""
    lam = g_sum / (sum2 - z**2) + g_dif / (dif2 + np.eye(N) - z**2)
    lam = (lam + extra).ravel()
    inner = np.linalg.solve(np.eye(N * N) + 0.5 * D4 * lam, D3.T)
    return np.diag(om2) - 0.5 * (D3 * lam) @ inner


eta = 0.05
jac_error = elim_error = 0.0
for w in np.linspace(0.1, 4.0, 40):
    z = w + 1j * eta
    chi = fraction(ca, cb, z)
    direct = probe @ np.linalg.solve(-1j * z * np.eye(dim) - J, kick)
    H = eliminated(z) - z**2 * np.eye(N)
    schur = np.linalg.inv(H)[target, target]
    jac_error = max(jac_error, abs(chi - direct) / abs(direct))
    elim_error = max(elim_error, abs(chi - schur) / abs(schur))
assert jac_error < 1e-5 and elim_error < 1e-8


# --- Static limits against finite differences of relaxed mean forces
def relaxed_hessian(occupations):
    columns = []
    for e in np.eye(N):
        force = []
        for sign in (1, -1):
            R, A = R0 + sign * 1e-3 * e, A0
            for _ in range(100):
                A = covariance(averages(R, A, bonds)[1], occupations)
            force.append(averages(R, A, bonds)[0])
        columns.append((force[0] - force[1]) / 2e-3)
    return E.T @ np.array(columns).T @ E


H_fixed, H_iso = relaxed_hessian(n), relaxed_hessian(None)
thermal = np.diag(n * (n + 1) / (TEMP * 2 * om2))
static = fraction(ca, cb, 0.0).real
inv_fixed = np.linalg.inv(H_fixed)[target, target]
inv_iso = np.linalg.inv(H_iso)[target, target]
assert abs(static / inv_fixed - 1) < 1e-5
assert np.max(np.abs(eliminated(0.0) - H_fixed)) < 1e-5
assert np.max(np.abs(eliminated(0.0, thermal) - H_iso)) < 1e-5
hessian_gap = np.max(np.abs(H_iso - H_fixed))
assert hessian_gap > 1e-4

# --- Moments, sum rule and convergence of the continued fraction
short = 3
tv, tw = ritz(ca[:short], cb[:short - 1])
power, moment_errors = start.copy(), []
for j in range(2 * short + 1):
    exact_moment = start @ power
    moment_errors.append(abs(tw @ tv**j / exact_moment - 1))
    power = L_full @ power
assert max(moment_errors[:-1]) < 1e-10 and moment_errors[-1] > 1e-8
grid = np.arange(0, 60.001, 0.002)
sigma = 2 * grid / np.pi * fraction(ca, cb, grid + 1j * eta).imag
area = 0.002 * (sigma.sum() - (sigma[0] + sigma[-1]) / 2)
area += 4 * eta / (np.pi * grid[-1])
assert abs(area - 1) < 1e-5
convergence = []
for k in (2, 4, 8, 12, 16):
    part = fraction(ca[:k], cb[:k - 1], grid + 1j * eta).imag
    diff = np.abs(2 * grid / np.pi * part - sigma).max()
    convergence.append((k, diff / sigma.max()))
assert convergence[-1][1] < convergence[0][1]

# --- Random ensembles: symmetry and sampling error
main = lines[np.argmax(weights)]
z_test = 1j * om[target]
reference = fraction(ca, cb, z_test)
rms, positions = {}, []
for count in (4000, 64000):
    errors = []
    for seed in range(20):
        gen = np.random.default_rng(1000 + seed)
        u = gen.normal(size=(count, N)) * np.sqrt(a0)
        sample = ensemble(u, np.full(count, 1 / count))
        sa, sb = lanczos(make_action(sample), start, N + N * N)
        errors.append(abs(fraction(sa, sb, z_test) / reference - 1))
        if count == 64000:
            v2, vw = ritz(sa, sb)
            f = np.sqrt(np.maximum(v2[vw > 0.1], 0))
            positions.append(f[np.argmin(np.abs(f - main))])
    rms[count] = np.sqrt(np.mean(np.square(errors)))
ratio = rms[4000] / rms[64000]
assert 2 < ratio < 8  # inverse square root law gives 4; 20 seeds scatter
noisy = make_action(sample)
va, vb = random_vector(), random_vector()
asymmetry = abs(va @ noisy(vb) - vb @ noisy(va))
asymmetry /= np.linalg.norm(va) * np.linalg.norm(vb)
assert asymmetry < 1e-12
raw = np.einsum('ia,ib,ic->abc', sample[0], sample[0], sample[1]) / count
raw_asymmetry = np.max(np.abs(raw - raw.transpose(0, 2, 1)))
assert raw_asymmetry > 1e-6

# --- Numbers for the text


def row(values, digits=5):
    return ' '.join(f'{v:.{digits}f}' for v in values)


print('Frequencies in omega0, energies in hbar*omega0')
print('masses (m):', row(masses, 1))
print(f'cubic {CUB}, quartic {QUA} (model units), temperature {TEMP}')
print('harmonic frequencies (omega0):', row(harmonic))
print('self-consistent frequencies (omega0):', row(om))
print('occupations (pure number):', row(n))
print('centroid, mass-scaled (model units):', row(R0))
print('probed mode, counted from 1:', target + 1)
print(f'twice the first mode frequency (omega0): {2 * om[0]:.5f}')
print('Lanczos steps to exhaustion:', len(ca))
print('first a coefficients (omega0^2):', row(ca[:4]))
print('first b coefficients (omega0^2):', row(cb[:4]))
print('strongest lines: frequency (omega0), weight')
for k in np.argsort(-weights)[:5]:
    print(f'  {lines[k]:.5f}  {weights[k]:.5f}')
b2, bvec = np.linalg.eigh(dense(np.zeros_like(D4)))
bw = bvec[target]**2
print('same with D4 dropped: frequency (omega0), weight')
for k in np.argsort(-bw)[:3]:
    print(f'  {np.sqrt(max(b2[k], 0)):.5f}  {bw[k]:.5f}')
print(f'broadening eta (omega0): {eta}')
print(f'spectral area (pure number): {area:.6f}')
print('Lanczos steps, max spectral error / peak height')
for k, err in convergence:
    print(f'  {k:2d}  {err:.2e}')
print(f'static frequency, fixed occupations (omega0): {static**-0.5:.5f}')
print(f'static frequency, isothermal (omega0): {inv_iso**-0.5:.5f}')
print(f'largest Hessian difference (omega0^2): {hessian_gap:.5f}')
print(f'moment-rate error (model units): {closure_error:.1e}')
print(f'tensor-free action error (model units): {action_error:.1e}')
print(f'relative error against Jacobian: {jac_error:.1e}')
print(f'relative error against eliminated form: {elim_error:.1e}')
print(f'3 steps, relative error of moment 5: {moment_errors[5]:.1e}')
print(f'3 steps, relative error of moment 6: {moment_errors[6]:.1e}')
print('quadrature ensemble size:', len(wq))
for count in rms:
    print(f'{count} random points, rms relative error: {rms[count]:.2e}')
print(f'ratio of the two rms errors: {ratio:.2f}')
print(f'main line, 64000 points, mean (omega0): {np.mean(positions):.5f}')
print(f'main line, spread over seeds (omega0): {np.std(positions):.5f}')
print(f'asymmetry, symmetrised estimator: {asymmetry:.1e}')
print(f'asymmetry, raw third-order average: {raw_asymmetry:.1e}')
modes, configs = 300, 10000
print(f'{modes} modes: fourth-order tensor entries {modes**4:.2e}')
print(f'{configs} configurations: ensemble entries {2*modes*configs:.2e}')
print('success')
```

Printed output:

```
Frequencies in omega0, energies in hbar*omega0
masses (m): 1.0 2.0 1.0 2.0
cubic -0.6, quartic 0.6 (model units), temperature 0.5
harmonic frequencies (omega0): 0.50139 0.91429 1.47108 1.65789
self-consistent frequencies (omega0): 0.53795 0.98194 1.58328 1.78609
occupations (pure number): 0.51743 0.16321 0.04400 0.02891
centroid, mass-scaled (model units): -0.00679 0.00502 0.01397 0.03444
probed mode, counted from 1: 2
twice the first mode frequency (omega0): 1.07590
Lanczos steps to exhaustion: 20
first a coefficients (omega0^2): 0.96421 10.56126 5.48226 6.78991
first b coefficients (omega0^2): 0.43469 3.64029 2.98280 3.34042
strongest lines: frequency (omega0), weight
  0.95906  0.89526
  1.09281  0.06061
  1.05099  0.02694
  0.80511  0.00840
  1.51286  0.00313
same with D4 dropped: frequency (omega0), weight
  0.95646  0.86957
  1.08362  0.07066
  1.04329  0.04091
broadening eta (omega0): 0.05
spectral area (pure number): 1.000000
Lanczos steps, max spectral error / peak height
   2  2.30e-01
   4  1.14e-01
   8  7.99e-02
  12  5.30e-02
  16  6.32e-03
static frequency, fixed occupations (omega0): 0.96637
static frequency, isothermal (omega0): 0.96467
largest Hessian difference (omega0^2): 0.00352
moment-rate error (model units): 1.7e-16
tensor-free action error (model units): 3.6e-15
relative error against Jacobian: 3.3e-09
relative error against eliminated form: 7.5e-16
3 steps, relative error of moment 5: 7.8e-16
3 steps, relative error of moment 6: 5.2e-03
quadrature ensemble size: 256
4000 random points, rms relative error: 1.05e-03
64000 random points, rms relative error: 1.61e-04
ratio of the two rms errors: 6.48
main line, 64000 points, mean (omega0): 0.95916
main line, spread over seeds (omega0): 0.00025
asymmetry, symmetrised estimator: 0.0e+00
asymmetry, raw third-order average: 1.3e-02
300 modes: fourth-order tensor entries 8.10e+09
10000 configurations: ensemble entries 6.00e+06
success
```
